# Sigma-band energies of monolayer graphene at $\Gamma$

## 1. Model and result

**Lattice.** Flat honeycomb sheet in the $xy$ plane, two atoms A and B per cell. Each A atom has three B neighbours at distance $d$, in directions $120^\circ$ apart.

**Basis.** One $s$, $p_x$, $p_y$ and $p_z$ orbital per atom, real and orthonormal. The positive lobes of $p_x$, $p_y$, $p_z$ point along $+x$, $+y$, $+z$ on both sublattices. The Hamiltonian is independent of spin, and all degeneracies below are orbital.

**Parameters.** On-site energies are $\varepsilon_s$ and $\varepsilon_p$. Nearest-neighbour hopping is described by the two-centre integrals $V_{ss\sigma}$, $V_{sp\sigma}$, $V_{pp\sigma}$, $V_{pp\pi}$. For two parallel $p$ orbitals, $V_{pp\sigma}$ applies when both lie along the bond and $V_{pp\pi}$ when both are perpendicular to it.

**Mirror plane.** The reflection $z\to-z$ maps every atom to itself and leaves each in-plane $\mathbf k$ unchanged. Under it $s$, $p_x$, $p_y$ are even and $p_z$ is odd. The Hamiltonian commutes with the reflection, so every matrix element between the two sets vanishes, for all $\mathbf k$. The even set forms the $\sigma$ bands.

**Result.** At $\Gamma$ ($\mathbf k=0$) the six $\sigma$ levels are

$$E_s^{\pm}=\varepsilon_s\pm 3V_{ss\sigma},\qquad
E_p^{\pm}=\varepsilon_p\pm\tfrac32\,(V_{pp\sigma}+V_{pp\pi}),$$

with each $E_s^\pm$ single and each $E_p^\pm$ twofold. The upper sign belongs to equal amplitudes on A and B ("in phase"), the lower sign to opposite amplitudes ("out of phase").

## 2. Route 1: Bloch sums and direction cosines

**Step 1. Bloch matrix.** For orbital $\alpha$ on sublattice $X$ at position $\boldsymbol\tau_X$ in the cell, and $N$ cells, take

$$|\alpha X\mathbf k\rangle=\frac1{\sqrt N}\sum_{\mathbf R}e^{i\mathbf k\cdot(\mathbf R+\boldsymbol\tau_X)}\,|\alpha,\mathbf R+\boldsymbol\tau_X\rangle .$$

Nearest neighbours lie on opposite sublattices, so in the order $(s,p_x,p_y)_A,(s,p_x,p_y)_B$

$$H(\mathbf k)=\begin{pmatrix}\mathcal E&T(\mathbf k)\\T^\dagger(\mathbf k)&\mathcal E\end{pmatrix},\qquad
\mathcal E=\mathrm{diag}(\varepsilon_s,\varepsilon_p,\varepsilon_p),$$

$$T_{\alpha\beta}(\mathbf k)=\sum_{j=1}^{3}e^{i\mathbf k\cdot\boldsymbol\delta_j}\,t_{\alpha\beta}(\boldsymbol\delta_j),$$

where $\boldsymbol\delta_j$ runs from an A atom to its B neighbours.

**Step 2. One bond.** Let the bond have direction cosines $(l,m,0)$, taken from A to B. Resolving each $p$ orbital into parts along and across the bond gives

$$t=\begin{pmatrix}
V_{ss\sigma}&lV_{sp\sigma}&mV_{sp\sigma}\\
-lV_{sp\sigma}&l^2V_{pp\sigma}+m^2V_{pp\pi}&lm(V_{pp\sigma}-V_{pp\pi})\\
-mV_{sp\sigma}&lm(V_{pp\sigma}-V_{pp\pi})&m^2V_{pp\sigma}+l^2V_{pp\pi}
\end{pmatrix}.$$

**Step 3. Sum over bonds.** Place the first bond along $x$:

$$(l,m)=(1,0),\quad\left(-\tfrac12,\tfrac{\sqrt3}2\right),\quad\left(-\tfrac12,-\tfrac{\sqrt3}2\right).$$

Then

$$\sum l=\sum m=\sum lm=0,\qquad\sum l^2=\sum m^2=\tfrac32 .$$

At $\Gamma$ all phase factors equal 1. The first sums remove the $s$–$p$ elements, and $\sum lm=0$ removes the $p_x$–$p_y$ element:

$$T(0)=\mathrm{diag}(t_s,t_p,t_p),\qquad t_s=3V_{ss\sigma},\qquad t_p=\tfrac32(V_{pp\sigma}+V_{pp\pi}).$$

**Step 4. Eigenvalues.** Both $\mathcal E$ and $T(0)$ are diagonal, so $H(0)$ splits into three $2\times2$ blocks, one per orbital:

$$\begin{pmatrix}\varepsilon&t\\t&\varepsilon\end{pmatrix}
\;\Rightarrow\;(\varepsilon-E)^2=t^2
\;\Rightarrow\;E=\varepsilon\pm t .$$

The $s$ block gives $E_s^\pm$. The $p_x$ and $p_y$ blocks are identical, so each $E_p^\pm$ occurs twice. $\blacksquare$

## 3. Route 2: symmetry labels and the energy of one bond

This route finds the eigenvectors first, with no secular equation, and then evaluates their energies in real space.

**Step 1. Threefold rotation.** At $\Gamma$ the amplitudes are the same in every cell. A rotation $C_3$ by $120^\circ$ about an A atom permutes A sites among themselves and B sites among themselves. On cell-periodic states it therefore acts on the orbitals alone. Use

$$p_\pm=\frac{p_x\pm ip_y}{\sqrt2},\qquad
C_3\,s=s,\qquad C_3\,p_\pm=e^{\mp2\pi i/3}p_\pm .$$

The three eigenvalues differ. Since $H$ commutes with $C_3$, it cannot mix $s$, $p_+$ and $p_-$. This is the decoupling of $s$ from $p$.

**Step 2. Inversion.** Inversion about a bond midpoint exchanges A and B, and reverses $p$ orbitals:

$$s_A\leftrightarrow s_B,\qquad p_{\pm,A}\leftrightarrow-p_{\pm,B}.$$

In the cell-periodic space it commutes with $C_3$. Each rotation sector contains one A and one B state, so the joint eigenvectors are, for $\phi=s,p_+,p_-$ and $\tau=\pm1$,

$$|\phi,\tau\rangle=\frac1{\sqrt{2N}}\sum_{\text{cells}}\left(|\phi_A\rangle+\tau|\phi_B\rangle\right).$$

Inversion parity is $\tau$ for $s$ and $-\tau$ for $p_\pm$. The six pairs (rotation eigenvalue, parity) are all different, hence these six states are eigenvectors of $H$.

**Step 3. Energy from bonds.** The energy is the expectation value. There are $3N$ bonds, and each enters with its complex conjugate. If every bond has the same element $h_\phi=\langle\phi_A|H|\phi_B\rangle$, then

$$E_{\phi,\tau}=\varepsilon_\phi+\frac{3N}{2N}\,\tau\,(h_\phi+h_\phi^*)=\varepsilon_\phi+3\tau\,\mathrm{Re}\,h_\phi .$$

**Step 4. Bond elements.** For $s$, $h_s=V_{ss\sigma}$ on every bond.

For $p_+$, let the bond make the angle $\theta$ with $x$, and let $p_\parallel$, $p_\perp$ be the in-plane $p$ orbitals along the bond and at $90^\circ$ counterclockwise from it. Then

$$p_+=\frac{e^{i\theta}}{\sqrt2}\,(p_\parallel+ip_\perp).$$

The phase cancels between bra and ket. In the two-centre description, $p_\parallel$ and $p_\perp$ have opposite parity under reflection in the plane containing the bond and $z$, so the cross terms vanish:

$$h_{p_+}=\tfrac12(V_{pp\sigma}+V_{pp\pi}).$$

This is independent of $\theta$, as Step 3 required. The Hamiltonian is real, so complex conjugation turns $p_+$ states into $p_-$ states of the same energy. Therefore

$$E_{s,\tau}=\varepsilon_s+3\tau V_{ss\sigma},\qquad
E_{p_\pm,\tau}=\varepsilon_p+\tfrac32\tau(V_{pp\sigma}+V_{pp\pi}),$$

with the second level twofold. $\blacksquare$

## 4. Numbers

Assumed model parameters:

- $\varepsilon_s$ = −8.87 eV
- $\varepsilon_p$ = 0 eV, which sets the energy zero
- $V_{ss\sigma}$ = −6.77 eV
- $V_{pp\sigma}$ = 5.04 eV
- $V_{pp\pi}$ = −3.03 eV

These give $t_s$ = -20.310 eV and $t_p$ = 3.015 eV.

| Level | Relative phase of A and B | Degeneracy | Energy (eV) |
|---|---|---:|---:|
| $E_s^+$ | in phase | 1 | -29.180 |
| $E_p^-$ | out of phase | 2 | -3.015 |
| $E_p^+$ | in phase | 2 | 3.015 |
| $E_s^-$ | out of phase | 1 | 11.440 |

**Order.** $V_{ss\sigma}<0$ puts the in-phase $s$ state below its partner. For $p$, the two integrals have opposite signs and partly cancel. Their sum is positive, so the in-phase $p$ pair lies above the out-of-phase pair.

## 5. Consequences

**What the levels determine.** Define $D=E^+-E^-$, in phase minus out of phase. Then

$$D_s=6V_{ss\sigma},\qquad D_p=3(V_{pp\sigma}+V_{pp\pi}).$$

The $\sigma$ levels at $\Gamma$ thus fix the sum of the two $p$ integrals, not each one, and they contain no $V_{sp\sigma}$.

The $p_z$ orbitals supply the missing relation. They are perpendicular to all bonds, so each bond contributes $V_{pp\pi}$ and

$$E_z^\pm=\varepsilon_p\pm3V_{pp\pi},\qquad D_z=6V_{pp\pi},\qquad
V_{pp\sigma}=\frac{D_p}{3}-\frac{D_z}{6}.$$

With the parameters above, $D_p$ = 6.030 eV and $D_z$ = -18.180 eV.

**Away from $\Gamma$.** Expand the phase factors of Route 1 to first order in $\mathbf k$. Since $\sum l=0$, $\sum l^2=\frac32$ and $\sum lm=0$,

$$T_{s,x}(\mathbf k)=\tfrac{3i}{2}\,k_xd\,V_{sp\sigma}+O(k^2).$$

The $s$–$p$ coupling starts linearly in $k$. For an assumed $V_{sp\sigma}$ = 5.5 eV and an assumed $k_xd$ = 0.1, the linear term has magnitude 0.825 eV. The $p_z$ decoupling, in contrast, holds at every $\mathbf k$.

## 6. What each route assumes

**Both routes** assume a flat sheet, a spin-independent Hamiltonian, nearest-neighbour two-centre hopping and orthonormal orbitals.

The last premise enters the energies directly. Suppose that neighbouring orbitals overlap, and let $\sigma_\phi$ be the A–B overlap summed over the three bonds, with $|\sigma_\phi|<1$. The same symmetry vectors still solve the problem, but their norm changes:

$$E_\phi^\pm=\frac{\varepsilon_\phi\pm t_\phi}{1\pm\sigma_\phi}.$$

The formulas of Section 1 are the case $\sigma_\phi=0$.

**Route 1** assumes the fixed-axis bond matrix $t$ and the three bond directions. Symmetry appears as the vanishing of sums, so the matrix can still be written when symmetry is lowered.

- *Unequal sublattices.* Let the on-site energies be $\varepsilon+\Delta$ on A and $\varepsilon-\Delta$ on B, for each orbital type. The $2\times2$ block then gives $E=\varepsilon\pm\sqrt{\Delta^2+t^2}$.
- *One altered bond.* Multiply all integrals of the bond along $x$ by $1+\eta$. Then $T_{s,x}(0)=\eta V_{sp\sigma}$, and $s$ and $p_x$ couple at $\Gamma$ when $\eta V_{sp\sigma}\neq0$.

**Route 2** assumes that $H$ has the threefold rotation and the inversion, and that it is real. It needs the integrals of a single bond in that bond's own frame, and no list of direction cosines.

- *Unequal sublattices.* Inversion is lost. The rotation still separates $s$, $p_+$ and $p_-$, but the A and B weights must come from the $2\times2$ block.
- *One altered bond.* The rotation is lost, and with it the argument that separates $s$ from $p$.